**Numerical tests of the quantum of thermal conductance**

One phonon channel, open from zero frequency to far above $k_BT/h$ and perfectly transmitted, has the thermal conductance $G_0=\pi^2k_B^2T/(3h)$, where $T$ is the temperature, $k_B$ Boltzmann's constant and $h$ Planck's constant. The program asserts this value against explicit mode sums for atomic rings with sound speeds of 2000, 4000 and 8000 m/s; all three give $G_0$ at 1 K to about one part in $10^4$. It also computes the elastic waves of a germanium bridge of 100 nm by 60 nm section, with rough elastic constants, and asserts that each of the four gapless branches, taken as those of an infinitely long bar and perfectly transmitted, conducts $G_0$ within 0.5 %, although their velocities differ by a factor of seven at low frequency. A separate count of channels at each frequency gives the same total, $4.015\,G_0$ at 0.1 K, of which gapped branches supply the excess over four. Further assertions cover the heat current at a finite temperature difference, the transmission of a stretching wave through two steps in area, and the classical limit of a channel with a band top. The output shows a reduction to $0.800\,G_0$ for the stretching wave with leads of twice the area, and to $0.329\,G_0$ at 300 K for a rough band top of 7 THz.

## Verification by program

```python
"""Quantum of thermal conductance of one perfectly transmitted phonon channel.

Result under test:  G0 = pi^2 kB^2 T / (3 h), whatever the dispersion w(k)
of a channel that is open from w = 0 to far above kB T/hbar.
Symbols: T temperature, w angular frequency, k wavenumber, v = dw/dk,
x = hbar w / (kB T), n Bose occupation, G thermal conductance.
Example: a free-standing germanium bridge with rough elastic constants.
"""
import numpy as np
from numpy.polynomial.legendre import Legendre, leggauss
from scipy.constants import h, hbar, k as kB
from scipy.integrate import quad
from scipy.linalg import eigh

FULL = np.pi**2 / 3


def quantum(T):
    return np.pi**2 * kB**2 * T / (3 * h)


def heat_weight(x):
    """x^2 e^x/(e^x-1)^2, the heat capacity of a mode in units of kB."""
    return (0.5 * x / np.sinh(0.5 * x))**2


# --- The thermal integral, by quadrature
integral = quad(heat_weight, 0, 60, epsabs=1e-12)[0]
assert abs(integral - FULL) < 1e-9
print(f"thermal integral = {integral:.6f}")
print(f"G0/T = {quantum(1.0)*1e12:.4f} pW/K^2")

# --- Explicit sums over the right-moving modes of atomic rings
T_ring, dT, spacing, atoms = 1.0, 1e-3, 0.5e-9, 1_000_000
ring_length = atoms * spacing
k_ring = 2 * np.pi * np.arange(1, atoms // 2) / ring_length
print(f"rings: T = {T_ring:.1f} K, atom spacing = {spacing*1e9:.1f} nm")
for sound in (2000.0, 4000.0, 8000.0):
    w_ring = 2 * sound / spacing * np.sin(k_ring * spacing / 2)
    v_ring = sound * np.cos(k_ring * spacing / 2)

    def mode_energy(T):
        # the clip only avoids overflow where the occupation is negligible
        return hbar * w_ring / np.expm1(np.minimum(hbar*w_ring/(kB*T), 600))

    hot = np.sum(v_ring * mode_energy(T_ring + dT)) / ring_length
    cold = np.sum(v_ring * mode_energy(T_ring - dT)) / ring_length
    G_ring = (hot - cold) / (2 * dT)
    density = np.sum(mode_energy(T_ring)) / ring_length
    # tolerances cover the finite spacing of k and the lattice dispersion
    assert abs(G_ring / quantum(T_ring) - 1) < 1e-3
    u_formula = np.pi**2 * kB**2 * T_ring**2 / (6 * h * sound)
    assert abs(density / u_formula - 1) < 3e-3
    print(f" v={sound:.0f} m/s: u={density*1e15:.4f} fJ/m, "
          f"G={G_ring*1e12:.4f} pW/K")

# --- Germanium bridge: elastic waves in a stress-free rectangular bar
width, height, length, T = 100e-9, 60e-9, 1000e-9, 0.1
c11, c12, c44, rho = 129e9, 48e9, 67e9, 5320.0      # rough values
stiff = np.diag([c11, c11, c11, c44, c44, c44])
for i in range(3):
    for j in range(3):
        if i != j:
            stiff[i, j] = c12

# Orthonormal polynomial basis on the section; the axial displacement is
# taken a quarter period out of phase, which makes all matrices real.
degree = 8
t, wt = leggauss(degree + 3)
polys = [Legendre.basis(m) * np.sqrt(2*m + 1) for m in range(degree + 1)]
val = [p(t) for p in polys]
der = [p.deriv()(t) if m > 0 else 0 * t for m, p in enumerate(polys)]
pairs = [(m, n) for m in range(degree + 1) for n in range(degree + 1 - m)]
root_w = np.sqrt(np.outer(wt, wt).ravel() / 4)[:, None]


def table(first, second, scale):
    cols = [np.outer(first[m], second[n]).ravel() for m, n in pairs]
    return np.array(cols).T * root_w * scale


f = table(val, val, 1.0)
fx = table(der, val, 2 / width)
fy = table(val, der, 2 / height)
o = np.zeros_like(f)
# strain order: xx, yy, zz, yz, xz, xy; strain = (B0 + k B1) coefficients
B0 = np.array([np.hstack(r) for r in (
    (fx, o, o), (o, fy, o), (o, o, o), (o, o, fy), (o, o, fx), (fy, fx, o))])
B1 = np.array([np.hstack(r) for r in (
    (o, o, o), (o, o, o), (o, o, -f), (o, f, o), (f, o, o), (o, o, o))])
size = B0.shape[2]


def energy_matrix(left, right):
    stress = np.tensordot(stiff, right, axes=(1, 0))
    return left.reshape(-1, size).T @ stress.reshape(-1, size) / rho


K0, K2 = energy_matrix(B0, B0), energy_matrix(B1, B1)
K1 = energy_matrix(B0, B1)
K1 = K1 + K1.T
n_bands, n_k, k_max = 16, 240, 1.2e8
dk = k_max / n_k
k_grid = (np.arange(n_k) + 0.5) * dk
bands, speeds = np.zeros((n_k, n_bands)), np.zeros((n_k, n_bands))
for i, q in enumerate(k_grid):
    w2, vec = eigh(K0 + q*K1 + q*q*K2, subset_by_index=[0, n_bands - 1])
    assert w2[0] > 0
    bands[i] = np.sqrt(w2)
    slope = np.sum(vec * ((K1 + 2*q*K2) @ vec), axis=0)
    speeds[i] = slope / (2 * bands[i])

young = c11 - 2 * c12**2 / (c11 + c12)
v_rod = np.sqrt(young / rho)
assert abs(speeds[0, 3] / v_rod - 1) < 2e-3     # long stretching wave

w_T = kB * T / hbar
print(f"Ge bridge {width*1e9:.0f} x {height*1e9:.0f} x "
      f"{length*1e9:.0f} nm, T = {T:.1f} K")
print(f"rough c11, c12, c44 = {c11/1e9:.0f}, {c12/1e9:.0f}, "
      f"{c44/1e9:.0f} GPa")
print(f"rough density = {rho:.0f} kg/m^3")
print(f"kB T/h = {kB*T/h/1e9:.3f} GHz")
print(f"stretching speed, long waves = {v_rod:.0f} m/s")
print(f"its wavelength at kB T/h = {v_rod*h/(kB*T)*1e9:.0f} nm")

# Conductance of each branch by integration over k with its own velocity
G_branch = (np.sum(np.abs(speeds) * heat_weight(bands / w_T), axis=0)
            * dk * kB / (2 * np.pi)) / quantum(T)
names = ("bending, thin side", "bending, wide side", "twisting", "stretching")
print("branch: v at x=0.1, v at x=1 (m/s), G/G0")
slow = []
for b, name in enumerate(names):
    v_low, v_mid = (np.interp(x * w_T, bands[:40, b], speeds[:40, b])
                    for x in (0.1, 1.0))
    slow.append(v_low)
    # tolerance covers the k grid and weakly populated backward segments
    assert abs(G_branch[b] - 1) < 5e-3
    print(f" {name}: {v_low:.0f}, {v_mid:.0f}, {G_branch[b]:.4f}")
assert max(slow) / min(slow) > 3                 # velocities truly differ

# Count the channels at each frequency, without using any velocity
w2_zero = eigh(K0, eigvals_only=True, subset_by_index=[0, n_bands - 1])
curve = np.vstack([np.sqrt(np.maximum(w2_zero, 0)), bands])
dx = 0.02
x_grid = (np.arange(1000) + 0.5) * dx
assert bands[-1].min() > x_grid[-1] * w_T
channels = np.array([np.sum((curve[:-1] < x*w_T) != (curve[1:] < x*w_T))
                     for x in x_grid])
gap = curve[:, 4].min()
assert np.all(channels[x_grid * w_T < 0.9 * gap] == 4)
G_count = np.sum(channels * heat_weight(x_grid)) * dx / FULL
G_total = G_branch.sum()
assert abs(G_total - G_count) < 1e-2             # finite k and x grids
print(f"channels below the first gap = {channels[0]}")
print(f"first gap = {gap/(2*np.pi)/1e9:.2f} GHz = {hbar*gap/kB:.3f} K")
print(f"total G/G0, k integral = {G_total:.3f}")
print(f"total G/G0, channel count = {G_count:.3f}")
print(f"gapped branches add {100*(G_count/4 - 1):.2f} % to four channels")
print(f"G0 at {T:.1f} K = {quantum(T)*1e12:.5f} pW/K")
print(f"four channels = {4*quantum(T)*1e12:.4f} pW/K")

# --- Finite temperature difference
T_cold, T_hot = 0.10, 0.11
net = quad(lambda x: x / np.expm1(x*T_cold/T_hot) - x / np.expm1(x),
           0, 80, epsabs=1e-12)[0]
Q = (kB * T_cold)**2 / h * net
T_mean = (T_hot + T_cold) / 2
assert abs(Q / (quantum(T_mean) * (T_hot - T_cold)) - 1) < 1e-7
excess = Q / (quantum(T_cold) * (T_hot - T_cold)) - 1
print(f"reservoirs at {T_hot:.2f} K and {T_cold:.2f} K:")
print(f" heat flow, one channel = {Q*1e15:.4f} fW")
print(f" heat flow, four channels = {4*Q*1e15:.3f} fW")
print(f" excess over G0(T_cold) dT = {100*excess:.2f} %")

# --- Reflection of the stretching wave at two abrupt changes of area
area_ratio = 2.0
transmission = []
for x in x_grid:
    q = x * w_T / v_rod
    p = np.exp(1j * q * length)
    # unknowns: reflected, forward inside, backward inside, transmitted
    A = np.array([[1, -1, -1, 0],
                  [-area_ratio, -1, 1, 0],
                  [0, p, 1/p, -1],
                  [0, p, -1/p, -area_ratio]], dtype=complex)
    amp = np.linalg.solve(A, np.array([-1, -area_ratio, 0, 0], dtype=complex))
    assert abs(abs(amp[0])**2 + abs(amp[3])**2 - 1) < 1e-10
    transmission.append(abs(amp[3])**2)
transmission = np.array(transmission)
contrast = (area_ratio - 1/area_ratio)**2 / 4
closed = 1 / (1 + contrast * np.sin(x_grid * w_T * length / v_rod)**2)
assert np.allclose(transmission, closed, atol=1e-9)
G_contact = np.sum(transmission * heat_weight(x_grid)) * dx / FULL
assert transmission.min() < G_contact < 1
print(f"leads of {area_ratio:.0f} times the area, stretching wave:")
print(f" lowest transmission = {transmission.min():.3f}")
print(f" G/G0 = {G_contact:.3f}")

# --- Temperature of use of a memory cell: the band top cuts the integral
T_use, f_top = 300.0, 7e12                        # rough acoustic band top
x_top = h * f_top / (kB * T_use)
fraction = quad(heat_weight, 0, x_top)[0] / FULL
G_use = fraction * quantum(T_use)
T_high = 100 * h * f_top / kB
G_high = quad(heat_weight, 0, 0.01)[0] / FULL * quantum(T_high)
assert abs(G_high / (kB * f_top) - 1) < 1e-4      # classical limit
assert G_use < min(quantum(T_use), kB * f_top)
print(f"at {T_use:.0f} K with rough band top {f_top/1e12:.0f} THz:")
print(f" x at band top = {x_top:.3f}")
print(f" G0 = {quantum(T_use)*1e12:.1f} pW/K")
print(f" one full channel = {G_use*1e12:.1f} pW/K")
print(f" ratio to G0 = {fraction:.3f}")
print(f" classical limit kB f_top = {kB*f_top*1e12:.1f} pW/K")
print("all assertions hold")
```

Printed output:

```
thermal integral = 3.289868
G0/T = 0.9464 pW/K^2
rings: T = 1.0 K, atom spacing = 0.5 nm
 v=2000 m/s: u=0.2367 fJ/m, G=0.9464 pW/K
 v=4000 m/s: u=0.1183 fJ/m, G=0.9464 pW/K
 v=8000 m/s: u=0.0591 fJ/m, G=0.9463 pW/K
Ge bridge 100 x 60 x 1000 nm, T = 0.1 K
rough c11, c12, c44 = 129, 48, 67 GPa
rough density = 5320 kg/m^3
kB T/h = 2.084 GHz
stretching speed, long waves = 4399 m/s
its wavelength at kB T/h = 2111 nm
branch: v at x=0.1, v at x=1 (m/s), G/G0
 bending, thin side: 625, 1818, 1.0000
 bending, wide side: 801, 2206, 1.0001
 twisting: 2889, 2889, 1.0000
 stretching: 4399, 4394, 1.0000
channels below the first gap = 4
first gap = 16.80 GHz = 0.806 K
total G/G0, k integral = 4.015
total G/G0, channel count = 4.015
gapped branches add 0.38 % to four channels
G0 at 0.1 K = 0.09464 pW/K
four channels = 0.3786 pW/K
reservoirs at 0.11 K and 0.10 K:
 heat flow, one channel = 0.9938 fW
 heat flow, four channels = 3.975 fW
 excess over G0(T_cold) dT = 5.00 %
leads of 2 times the area, stretching wave:
 lowest transmission = 0.640
 G/G0 = 0.800
at 300 K with rough band top 7 THz:
 x at band top = 1.120
 G0 = 283.9 pW/K
 one full channel = 93.4 pW/K
 ratio to G0 = 0.329
 classical limit kB f_top = 96.6 pW/K
all assertions hold
```
